# Kolmogorov-Avrami-Ishibashi Switching and What Its Time Exponent Says About Nucleation: a program that tests the result

```python
"""Kolmogorov-Avrami-Ishibashi switching: c(t) = 1 - exp(-(t/t0)**n).
c: switched fraction; d: growth dimension; v: wall speed.
Preexisting nuclei (density N) give n = d; steady nucleation (rate J per
unit d-volume of unswitched material) gives n = d + 1.
A(t): mean number of nuclei able to reach a given point by time t.
Simulations use v = N = J = 1; the BaTiO3 example uses nm, ns and MV/cm.
"""
import numpy as np
from math import gamma, pi, log, exp, sqrt
from scipy.constants import epsilon_0
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar

rng = np.random.default_rng(12345)
WINDOW = 2.2  # simulated time during which nuclei are born


def arrival(points, seeds, births, box, radius=0.0, square=False):
    """First time at which each point is reached, in a periodic box."""
    total = np.zeros((len(points), len(seeds)))
    for axis in range(points.shape[1]):
        gap = np.abs(points[:, axis, None] - seeds[None, :, axis])
        gap = np.minimum(gap, box - gap)
        total = np.maximum(total, gap) if square else total + gap**2
    distance = total if square else np.sqrt(total)
    return (births + np.maximum(distance - radius, 0.0)).min(axis=1)


def simulate(dim, steady, square=False, runs=100, volume=600.0):
    box = volume**(1 / dim)
    samples = []
    for _ in range(runs):
        count = rng.poisson(volume * (WINDOW if steady else 1.0))
        seeds = rng.random((count, dim)) * box
        births = rng.random(count) * WINDOW if steady else np.zeros(count)
        points = rng.random((300, dim)) * box
        samples.append(arrival(points, seeds, births, box, square=square))
    return np.concatenate(samples)


def two_point(t10, t90):
    """Exponent read from the times of 10 % and 90 % switching."""
    return log(log(10) / log(10 / 9)) / log(t90 / t10)


# Random nuclei against the derived law, in one, two and three dimensions
levels = np.linspace(0.1, 0.9, 9)
print("Simulated exponents (fit from 10 % to 90 % switched):")
for dim, steady, square in [(1, False, False), (2, False, False),
                            (3, False, False), (1, True, False),
                            (2, True, False), (3, True, False),
                            (2, True, True)]:
    times = np.quantile(simulate(dim, steady, square), levels)
    slope = np.polyfit(np.log(times), np.log(-np.log(1 - levels)), 1)[0]
    shape = 4.0 if square else pi**(dim / 2) / gamma(dim / 2 + 1)
    n = dim + int(steady)
    mean_count = shape * times**n / (n if steady else 1)
    error = np.max(np.abs(1 - np.exp(-mean_count) - levels))
    assert error < 0.02      # sampling error is about 0.004
    assert abs(slope - n) < 0.12
    kind = "steady" if steady else "preexisting"
    form = ", square domains" if square else ""
    print(f"  d={dim}, {kind}{form}: n={slope:.2f}, max error in c={error:.4f}")


# Births forbidden in switched material, compared with phantoms included
def phantom_effect(dim, radius):
    volume = 200.0
    box = volume**(1 / dim)
    worst, rejected, born = 0.0, 0, 0
    for _ in range(6):
        count = rng.poisson(volume * WINDOW)
        seeds = rng.random((count, dim)) * box
        births = np.sort(rng.random(count) * WINDOW)
        kept = [0]
        for i in range(1, count):
            reached = arrival(seeds[i:i + 1], seeds[kept], births[kept],
                              box, radius)[0]
            if reached > births[i]:
                kept.append(i)
        points = rng.random((500, dim)) * box
        everything = arrival(points, seeds, births, box, radius)
        allowed = arrival(points, seeds[kept], births[kept], box, radius)
        worst = max(worst, np.max(np.abs(everything - allowed)))
        rejected += count - len(kept)
        born += count
    return worst, rejected / born


for dim in (1, 2, 3):
    shift, share = phantom_effect(dim, 0.0)
    assert shift < 1e-12 and share > 0.1
    if dim == 2:
        print(f"Phantom share of births, d=2, up to time {WINDOW}: {share:.2f}")
        print(f"Largest time shift from phantoms, zero radius: {shift:.1e}")
shift, _ = phantom_effect(2, 0.3)
assert shift > 0.01
print(f"Largest time shift from phantoms, birth radius 0.3: {shift:.3f}")

# Ordered nuclei: distance to the nearest corner of a unit square cell
side = (np.arange(800) + 0.5) / 800
near = np.minimum(side, 1 - side)
lattice_distance = np.hypot(near[:, None], near[None, :]).ravel()
lattice_n = two_point(*np.quantile(lattice_distance, [0.1, 0.9]))
assert lattice_n > 2.5
print(f"Apparent n, preexisting nuclei on a square lattice: {lattice_n:.2f}")

# BaTiO3 film capacitor, rough typical parameters
thickness, edge = 200.0, 1.0e4       # nm
field = 0.2                          # MV/cm
speed = 5.0                          # nm/ns
density = 4.0e-6                     # nuclei per nm^2
rate = 2.0e-7                        # births per nm^2 per ns
polarization = 25.0                  # uC/cm^2
charge = 2 * polarization * (edge * 1e-7)**2 * 1e6   # pC
voltage = 0.1 * field * thickness    # V
print("BaTiO3 film, rough typical values:")
print(f"  thickness {thickness:.0f} nm, side {edge/1000:.0f} um")
print(f"  field {field:.2f} MV/cm, voltage {voltage:.1f} V")
print(f"  wall speed {speed:.1f} nm/ns, P_s {polarization:.0f} uC/cm2")
print(f"  N = {density*1e6:.1f} per um2, J = {rate*1e6:.2f} per um2 per ns")
print(f"  switched charge 2 P_s S = {charge:.1f} pC")


def reach_count(t, existing, birth_rate):
    """Mean nuclei able to reach a point, from the definition."""
    born = quad(lambda s: birth_rate * pi * (speed * (t - s))**2, 0, t)[0]
    return existing * pi * (speed * t)**2 + born


def time_at(level, existing, birth_rate):
    return brentq(lambda t: reach_count(t, existing, birth_rate)
                  + log(1 - level), 1e-3, 1e3)


t0_pre = 1 / (speed * sqrt(pi * density))
t0_steady = (3 / (pi * rate * speed**2))**(1 / 3)
for name, n, t0, existing, births in [
        ("preexisting", 2, t0_pre, density, 0.0),
        ("steady", 3, t0_steady, 0.0, rate)]:
    t10, t90 = (time_at(q, existing, births) for q in (0.1, 0.9))
    assert abs(time_at(1 - exp(-1), existing, births) / t0 - 1) < 1e-8
    assert abs(two_point(t10, t90) - n) < 1e-6

    def current(t, h=0.01):
        return charge * (exp(-reach_count(t - h, existing, births))
                         - exp(-reach_count(t + h, existing, births))) / (2*h)

    best = minimize_scalar(lambda t: -current(t), bounds=(1, 150),
                           method="bounded")
    t_peak, i_peak = best.x, -best.fun
    assert abs(t_peak / (t0 * ((n - 1) / n)**(1 / n)) - 1) < 1e-3
    product = i_peak * t_peak / charge
    assert abs(product - (n - 1) * exp(-(n - 1) / n)) < 1e-3
    print(f"  {name}: t0={t0:.2f} ns, t10={t10:.2f} ns, t90={t90:.2f} ns")
    print(f"    t90/t10={t90/t10:.3f}, recovered n={two_point(t10, t90):.3f}")
    print(f"    peak {i_peak:.3f} mA at {t_peak:.2f} ns, I_p t_p/Q={product:.4f}")

# Preexisting and new nuclei together
cross = 3 * density / rate
for t in (0.2 * cross, cross, 3 * cross):
    h = 1e-4
    local = (log(reach_count(t * exp(h), density, rate))
             - log(reach_count(t * exp(-h), density, rate))) / (2 * h)
    x = rate * t / (3 * density)
    assert abs(local - (2 + x / (1 + x))) < 1e-6
mixed_n = two_point(time_at(0.1, density, rate), time_at(0.9, density, rate))
assert 2 < mixed_n < 3
print(f"Both mechanisms: local n=2.5 expected at {cross:.1f} ns")
print(f"Both mechanisms: n from t10 and t90 = {mixed_n:.3f}")


# Finite set of sites, each activated at rate k; x = k t
def site_integral(x):
    return quad(lambda s: exp(-s) * (x - s)**2, 0, x, epsabs=1e-14)[0]


for x in (0.1, 1.0, 10.0):
    closed = x**2 - 2 * x + 2 * (1 - exp(-x))
    assert abs(site_integral(x) / closed - 1) < 1e-8
    h = 1e-3
    local = log(site_integral(x * exp(h)) / site_integral(x * exp(-h))) / (2*h)
    assert abs(local - x * (2 * x - 2 + 2 * exp(-x)) / closed) < 1e-4
    print(f"Finite sites, d=2, k t={x:.1f}: local n={local:.3f}")

# Neglected effects; activation fields enter speed and rate as exp(-E_a/E)
wall_field, birth_field = 0.6, 1.2   # MV/cm
t10, t90 = (time_at(q, density, 0.0) for q in (0.1, 0.9))
effects = {}

# Capacitor edges: overlap of a unit disc with a half-plane or a quadrant
a = (np.arange(30) + 0.5) / 30
u = -1 + (np.arange(600) + 0.5) / 300
half = np.sqrt(1 - u**2)
inside = (u[None, :] > -a[:, None]) / 300
near_edge = inside @ (2 * half)
near_corner = inside @ (half[:, None] + np.minimum(a[None, :], half[:, None]))
assert abs(near_edge.mean() - (pi - 2 / 3)) < 2e-3


def edge_fraction(r):
    m = density * r**2
    inner = (edge - 2 * r)**2 * (1 - exp(-pi * m))
    strip = 4 * r * (edge - 2 * r) * np.mean(1 - np.exp(-m * near_edge))
    corner = 4 * r**2 * np.mean(1 - np.exp(-m * near_corner))
    return (inner + strip + corner) / edge**2


r10, r90 = (brentq(lambda r: edge_fraction(r) - q, 1, 2000) for q in (0.1, 0.9))
effects["capacitor edges"] = two_point(r10, r90)

start_radius = 10.0                  # nm
effects["10 nm initial radius"] = two_point(t10 - start_radius / speed,
                                            t90 - start_radius / speed)


def feedback_exponent(resistance, screening_field):
    """Wall speed follows the field left by circuit and electrodes."""
    r = np.linspace(0, 3 * speed * t0_pre, 6001)
    c = 1 - np.exp(-pi * density * r**2)
    growth = 2 * pi * density * r * (1 - c)
    v = np.full_like(r, speed)
    for _ in range(80):
        drop = resistance * charge * growth * v * 1e-3 / (0.1 * thickness)
        local_field = field + screening_field * (1 - 2 * c) - drop
        new = speed * np.exp(wall_field / field - wall_field / local_field)
        change = np.max(np.abs(new - v))
        v = new
    assert change < 1e-10
    t = cumulative_trapezoid(1 / v, r, initial=0)
    return two_point(np.interp(0.1, c, t), np.interp(0.9, c, t))


assert abs(feedback_exponent(0, 0) - 2) < 1e-3
screening_length = 0.01              # nm, both electrodes together
depolarizing = (polarization * 1e-2 * screening_length
                / (epsilon_0 * thickness) * 1e-8)    # MV/cm
effects["50 ohm series resistance"] = feedback_exponent(50.0, 0.0)
effects["imperfect screening"] = feedback_exponent(0.0, depolarizing)


def spread_exponent(sigma, steady):
    """Regions with Gaussian local fields of relative width sigma."""
    z = np.linspace(-5, 5, 801)
    weight = np.exp(-z**2 / 2)
    weight /= weight.sum()
    activation = 2 * wall_field + (birth_field if steady else 0.0)
    factor = np.exp(activation / field * (1 - 1 / (1 + sigma * z)))
    n = 3 if steady else 2
    found = [brentq(lambda y: weight @ np.exp(-exp(n * y) * factor) - 1 + q,
                    -10, 10) for q in (0.1, 0.9)]
    return two_point(exp(found[0]), exp(found[1]))


assert abs(spread_exponent(1e-6, True) - 3) < 1e-4
effects["5 % field spread"] = spread_exponent(0.05, False)

rise, forward_speed = 2.0, 1000.0    # ns, nm/ns
ramp_loss = rise - quad(lambda t: exp(wall_field / field * (1 - rise / t)),
                        1e-6, rise)[0]
delay = ramp_loss + thickness / forward_speed
effects["start-up delay"] = two_point(t10 + delay, t90 + delay)

print(f"Rough activation fields: wall {wall_field:.1f}, "
      f"nucleation {birth_field:.1f} MV/cm")
print(f"Depolarizing field, {screening_length} nm screening: "
      f"{depolarizing:.4f} MV/cm")
print(f"Delay: {rise:.0f} ns ramp and forward growth at "
      f"{forward_speed:.0f} nm/ns: {delay:.2f} ns")
print("Apparent n for preexisting nuclei (ideal 2), one effect at a time:")
for name, value in effects.items():
    assert abs(value - 2) < 0.5      # closer to 2 than to 3
    print(f"  {name}: {value:.3f}")
steady_spread = spread_exponent(0.05, True)
assert 2 < steady_spread < 3
confusing = brentq(lambda s: spread_exponent(s, True) - 2, 0.01, 0.18)
print(f"Steady nucleation, 5 % field spread: n={steady_spread:.3f}")
print(f"Field spread that makes steady nucleation read n=2: "
      f"{100*confusing:.1f} %")

heat_capacity, temperature = 3.0e6, 300.0    # J/(m^3 K), K
warming = 2 * polarization * 1e-2 * field * 1e8 / heat_capacity
speed_gain = exp(wall_field / field * (1 - temperature / (temperature + warming))) - 1
nuclei = density * edge**2
permittivity, breakdown = 500.0, 1.0         # relative; MV/cm, rough
capacitance = permittivity * epsilon_0 * edge**2 / thickness * 1e-9
print(f"Adiabatic warming from {temperature:.0f} K: {warming:.2f} K")
print(f"Wall speed gain if activation field goes as 1/T: {100*speed_gain:.1f} %")
print(f"Nuclei in capacitor: {nuclei:.0f}; scatter of t0: {50/sqrt(nuclei):.1f} %")
print(f"RC time, 50 ohm, relative permittivity {permittivity:.0f}: "
      f"{50*capacitance*1e9:.3f} ns")
print(f"Field over rough breakdown field of {breakdown:.0f} MV/cm: "
      f"{field/breakdown:.2f}")
print("done: every assertion held")
```

It prints:

```
Simulated exponents (fit from 10 % to 90 % switched):
  d=1, preexisting: n=1.00, max error in c=0.0074
  d=2, preexisting: n=2.00, max error in c=0.0024
  d=3, preexisting: n=3.03, max error in c=0.0036
  d=1, steady: n=1.99, max error in c=0.0067
  d=2, steady: n=2.99, max error in c=0.0027
  d=3, steady: n=3.99, max error in c=0.0055
  d=2, steady, square domains: n=2.97, max error in c=0.0074
Phantom share of births, d=2, up to time 2.2: 0.60
Largest time shift from phantoms, zero radius: 0.0e+00
Largest time shift from phantoms, birth radius 0.3: 0.276
Apparent n, preexisting nuclei on a square lattice: 2.71
BaTiO3 film, rough typical values:
  thickness 200 nm, side 10 um
  field 0.20 MV/cm, voltage 4.0 V
  wall speed 5.0 nm/ns, P_s 25 uC/cm2
  N = 4.0 per um2, J = 0.20 per um2 per ns
  switched charge 2 P_s S = 50.0 pC
  preexisting: t0=56.42 ns, t10=18.31 ns, t90=85.61 ns
    t90/t10=4.675, recovered n=2.000
    peak 0.760 mA at 39.89 ns, I_p t_p/Q=0.6065
  steady: t0=57.59 ns, t10=27.20 ns, t90=76.05 ns
    t90/t10=2.796, recovered n=3.000
    peak 1.021 mA at 50.31 ns, I_p t_p/Q=1.0268
Both mechanisms: local n=2.5 expected at 60.0 ns
Both mechanisms: n from t10 and t90 = 2.348
Finite sites, d=2, k t=0.1: local n=2.975
Finite sites, d=2, k t=1.0: local n=2.784
Finite sites, d=2, k t=10.0: local n=2.195
Rough activation fields: wall 0.6, nucleation 1.2 MV/cm
Depolarizing field, 0.01 nm screening: 0.0141 MV/cm
Delay: 2 ns ramp and forward growth at 1000 nm/ns: 1.77 ns
Apparent n for preexisting nuclei (ideal 2), one effect at a time:
  capacitor edges: 1.969
  10 nm initial radius: 1.887
  50 ohm series resistance: 1.988
  imperfect screening: 1.800
  5 % field spread: 1.938
  start-up delay: 2.098
Steady nucleation, 5 % field spread: n=2.674
Field spread that makes steady nucleation read n=2: 10.9 %
Adiabatic warming from 300 K: 3.33 K
Wall speed gain if activation field goes as 1/T: 3.4 %
Nuclei in capacitor: 400; scatter of t0: 2.5 %
RC time, 50 ohm, relative permittivity 500: 0.111 ns
Field over rough breakdown field of 1 MV/cm: 0.20
done: every assertion held
```
